# The d-shell interaction tensor in real harmonics, with parameters U and J, part 2

The interaction tensor of five real d orbitals \(\phi_a(\mathbf r) = R(r)\,S_a(\mathbf n)\), \(\mathbf n = \mathbf r/r\), is to be expressed through \(F^0, F^2, F^4\) and linked to \(U\) and \(J\). The interaction \(v\) is spin-independent and depends only on distance. In \(U_{abcd} = \langle ab|v|cd\rangle\), \(a\) and \(c\) belong to the same electron; \(U_{ab} = U_{abab}\), \(J_{ab} = U_{abba}\). The Hamiltonian is \(\tfrac12\sum U_{abcd}\,c^\dagger_{a\sigma}c^\dagger_{b\sigma'}c_{d\sigma'}c_{c\sigma}\). Coulomb formulas are in atomic units, energies in eV; the superscript in \(F^k\) is a label.
\[
U = \frac1{25}\sum_{ab}U_{ab},\qquad U-J = \frac1{20}\sum_{ab}\left(U_{ab}-J_{ab}\right). \tag{2}
\]
With \(\mu = \mathbf n\cdot\mathbf n'\) and Legendre polynomials \(P_k\),
\[
v = \sum_{k\ge0} v_k(r,r')\,P_k(\mu),\qquad v_k(r,r') = \frac{2k+1}{2}\int_{-1}^{1} v\,P_k(\mu)\,d\mu. \tag{3}
\]
For Coulomb, \(v_k = r_<^k/r_>^{k+1}\), with \(r_<\), \(r_>\) the smaller and larger radius.
\[
U_{abcd} = \sum_k a_k(abcd)\,F^k,\qquad F^k = \iint R^2(r)\,R^2(r')\,v_k(r,r')\,r^2r'^2\,dr\,dr', \tag{4}
\]
\[
a_k(abcd) = \iint S_a(\mathbf n)S_c(\mathbf n)\,P_k(\mathbf n\cdot\mathbf n')\,S_b(\mathbf n')S_d(\mathbf n')\,d\Omega\,d\Omega'. \tag{5}
\]
For real orthonormal harmonics \(S_{kq}\) of degree \(k\),
\[
P_k(\mathbf n\cdot\mathbf n') = \frac{4\pi}{2k+1}\sum_qS_{kq}(\mathbf n)S_{kq}(\mathbf n'). \tag{6}
\]
\[
a_k(abcd) = \frac{4\pi}{2k+1}\sum_qG_{ac}^{kq}\,G_{bd}^{kq},\qquad G_{ac}^{kq} = \int S_aS_c\,S_{kq}\,d\Omega. \tag{7}
\]
Only \(k=0,2,4\) survive, and \(a_0(abcd) = \delta_{ac}\delta_{bd}\). Each \(a_k\) is invariant under the rotation matrices \(D\), a subgroup of O(5).

Write \(S_a = \sqrt{15/8\pi}\;\mathbf n^TQ_a\mathbf n\), with \(Q_a\) symmetric, traceless and \(\mathrm{tr}\,Q_aQ_b = \delta_{ab}\). For Cartesian unit vectors \(e_i\),
\[
Q_{ij} = \frac{e_ie_j^T+e_je_i^T}{\sqrt2}\ \ (ij = xy, yz, xz),\qquad Q_{z^2} = \frac{\mathrm{diag}(-1,-1,2)}{\sqrt6},\qquad Q_{x^2-y^2} = \frac{\mathrm{diag}(1,-1,0)}{\sqrt2}.
\]
\[
M_{ac} = \tfrac12(Q_aQ_c+Q_cQ_a) - \tfrac13\delta_{ac}\,\mathbb 1. \tag{10}
\]
With \(t_{ace} = \mathrm{tr}\,Q_aQ_cQ_e\),
\[
a_2(abcd) = \frac{24}{49}\sum_et_{ace}t_{bde} = \frac{24}{49}\,\mathrm{tr}\,M_{ac}M_{bd}. \tag{11}
\]
For \(X = \sum_a\alpha_aQ_a\),
\[
X^3 = \tfrac12(\mathrm{tr}\,X^2)\,X + (\det X)\,\mathbb 1, \tag{12}
\]
so \(\mathrm{tr}\,X^4 = \tfrac12(\mathrm{tr}\,X^2)^2\). Finally,
\[
4\pi\int S_aS_bS_cS_d\,d\Omega = \tfrac57\,\Delta_{abcd}, \tag{13}
\]
\[
\Delta_{abcd} = \delta_{ab}\delta_{cd}+\delta_{ac}\delta_{bd}+\delta_{ad}\delta_{bc}.
\]
Keeping only \(U_{ab}\), \(J_{ab}\) and diagonal occupations gives a single electron a false, orientation-dependent energy.

### The coefficient \(a_4\)

The functions \(S_aS_c\) and \(S_bS_d\) are both finite sums over the orthonormal \(S_{kq}\) with \(k = 0,2,4\) and coefficients \(G\). Their scalar product is \(\sum_{kq}G^{kq}_{ac}G^{kq}_{bd}\), which by (7) is \(\sum_k(2k+1)a_k/4\pi\). With (13), \(a_0+5a_2+9a_4 = \tfrac57\Delta\), so
\[
a_4 = \tfrac19\left[\tfrac57\Delta - a_0 - 5a_2\right]. \tag{14}
\]

Collecting the terms of (4), \(a_0\) multiplies \(F^0-F^4/9\), \(\Delta\) multiplies \(5F^4/63\), and \(a_2\) multiplies \(F^2-5F^4/9\). In terms of the Racah parameters
\[
A = F^0-\frac{49F^4}{441},\qquad B = \frac{F^2}{49}-\frac{5F^4}{441},\qquad C = \frac{35F^4}{441},
\]
these are \(A\), \(C\) and \(49B\), and the whole tensor is
\[
U_{abcd} = A\,\delta_{ac}\delta_{bd} + C\,\Delta_{abcd} + 24B\;\mathrm{tr}\,M_{ac}M_{bd}. \tag{15}
\]
Equation (15) needs only the five \(3\times3\) matrices. The numerical check checks (11), (13) and (14) against sphere quadrature of the definition (5), checks that quadrature against complex Gaunt coefficients transformed to the real basis, and asserts that \(k = 1,3,5,6\) vanish.

## 5. The elements one by one

### The matrices \(M_{ab}\) for \(a\ne b\)

For two off-diagonal matrices, \(Q_{xy}Q_{yz} = \tfrac12e_xe_z^T\), because only the product \(e_y^Te_y = 1\) survives. Symmetrizing gives \(M_{xy,yz} = \tfrac14(e_xe_z^T+e_ze_x^T) = Q_{xz}/2\sqrt2\), and likewise \(M_{xy,xz} = Q_{yz}/2\sqrt2\) and \(M_{yz,xz} = Q_{xy}/2\sqrt2\).

For a diagonal matrix \(\mathrm{diag}(d_x,d_y,d_z)\), the symmetrized product with \(Q_{ij}\) is \(\tfrac12(d_i+d_j)Q_{ij}\). With \(z^2\) the factor is \(-1/\sqrt6\) for \(xy\) and \(+1/2\sqrt6\) for \(yz\) and \(xz\). With \(x^2-y^2\) it is \(0\) for \(xy\), \(+1/2\sqrt2\) for \(xz\) and \(-1/2\sqrt2\) for \(yz\). The two diagonal matrices multiply to \(\mathrm{diag}(-1,1,0)/\sqrt{12} = -Q_{x^2-y^2}/\sqrt6\).

Define \(\beta_{ab} = 49\,a_2(abba) = 24\,\mathrm{tr}\,M_{ab}^2\). The squared factors \(1/8\), \(1/6\), \(1/24\) and \(0\) give \(\beta = 3, 4, 1, 0\):

| \(\beta\) | pairs |
|---|---|
| 0 | \((xy,\,x^2-y^2)\) |
| 1 | \((yz,z^2)\), \((xz,z^2)\) |
| 3 | \((xy,yz)\), \((xy,xz)\), \((yz,xz)\), \((yz,x^2-y^2)\), \((xz,x^2-y^2)\) |
| 4 | \((xy,z^2)\), \((x^2-y^2,z^2)\) |

The sum over the ten pairs is \(0+2+15+8 = 25\), so the mean of \(\beta\) is \(5/2\).

### Diagonal, exchange and direct elements

For \(a=b=c=d\), \(\mathrm{tr}\,M_{aa}^2 = \mathrm{tr}\,Q_a^4 - \tfrac23\mathrm{tr}\,Q_a^2+\tfrac13 = \tfrac12-\tfrac13 = \tfrac16\). So \(a_2 = 4/49\) and \(a_4 = \tfrac19\left(\tfrac{105}{49}-\tfrac{49}{49}-\tfrac{20}{49}\right) = \tfrac{4}{49}\), which gives
\[
U_{aa} = F^0+\tfrac{4}{49}(F^2+F^4) = A+4B+3C. \tag{16}
\]
Only (12) and the normalization were used, so every real normalized d orbital, in any orientation and of any shape, has the same self-repulsion.

For the exchange element with \(a\ne b\), the index pattern \(abba\) has \(\delta_{ac}\delta_{bd} = 0\) and \(\Delta = 1\), so (15) gives
\[
J_{ab} = C+\beta_{ab}B = \frac{\beta_{ab}}{49}F^2+\frac{35-5\beta_{ab}}{441}F^4. \tag{17}
\]
The pair-hopping element \(U_{aabb}\) has \(\Delta = 1\) and the same trace \(\mathrm{tr}\,M_{ab}^2\), so \(U_{aabb} = J_{ab}\). This equality is a property of real orbitals.

For the direct element with \(a\ne b\), write \(X = Q_a\), \(Y = Q_b\), \(T = \mathrm{tr}\,X^2Y^2\). Then \(\mathrm{tr}\,M_{aa}M_{bb} = T-\tfrac13-\tfrac13+\tfrac13 = T-\tfrac13\). Apply \(\mathrm{tr}\,W^4 = \tfrac12(\mathrm{tr}\,W^2)^2\) to \(W = \lambda X+\nu Y\), where \(\mathrm{tr}\,W^2 = \lambda^2+\nu^2\). Of the six orderings of \(XXYY\), four are cyclic shifts of \(X^2Y^2\) and two of \(XYXY\), so the \(\lambda^2\nu^2\) terms give \(4T+2\,\mathrm{tr}\,XYXY = 1\). Also \(\beta = 24\cdot\tfrac14\mathrm{tr}(XY+YX)^2 = 12\,(\mathrm{tr}\,XYXY+T) = 12(\tfrac12-T)\). Hence \(T = \tfrac12-\beta/12\) and \(24(T-\tfrac13) = 4-2\beta\). With \(\Delta = 1\),
\[
U_{ab} = A+C+(4-2\beta_{ab})B = U_{aa}-2J_{ab}, \tag{18}
\]
where the last form follows by comparing with (16) and (17).

### The remaining elements

If the four indices take three or four different values, no product of two deltas can be nonzero, and (15) leaves \(U_{abcd} = 24B\,\mathrm{tr}\,M_{ac}M_{bd}\). For \((a,b,c,d) = (xy,yz,xz,z^2)\), \(M_{xy,xz} = Q_{yz}/2\sqrt2\) and \(M_{yz,z^2} = Q_{yz}/2\sqrt6\), so the trace is \(1/8\sqrt3\) and the element is \(\sqrt3\,B\). In terms of the coefficients, \(49a_2 = \sqrt3 = 1.732\) and \(441a_4 = -5\sqrt3 = -8.660\). The pattern \(aaab\) vanishes: \(\mathrm{tr}\,M_{aa}M_{ab} = \mathrm{tr}\,X^3Y\), and (12) turns this into \(\tfrac12\mathrm{tr}\,XY+\det X\,\mathrm{tr}\,Y = 0\).

Reversing the sign of one \(S_a\) reverses every element in which \(a\) occurs an odd number of times. The values (16) to (18) do not see this, while elements such as \(\sqrt3B\) do. The tensor and the occupation matrix must therefore use the same signs and the same order of harmonics, and a check of the pair table alone cannot detect a mismatch of signs. It reveals most mismatches of order, but not an exchange of \(yz\) with \(xz\) or of \(xy\) with \(x^2-y^2\), under which the table of \(\beta\) is unchanged.

### The limit \(B=0\)

The first two terms of (15) are built from Kronecker deltas and are invariant under all of O(5). The third is not: an O(5) matrix can permute the five labels, and (17) shows that \(J_{ab}\) differs between pairs unless \(B=0\). At \(B=0\), which means \(F^4/F^2 = 9/5\), all \(J_{ab}\) equal \(C\), all \(U_{ab}\) equal \(U_{aa}-2C\), and the tensor has the Kanamori form. The bare Coulomb interaction cannot reach this limit. Since \(r_</r_>\le1\), \(v_4\le v_2\) pointwise, so \(F^4\le F^2\) and \(B\ge F^2(9-5)/441>0\). A Kanamori tensor for a full d shell is therefore a different model and not a special case of the bare Coulomb one. A screened interaction is not bound by this inequality. In the limit of a contact interaction, \(v\) is concentrated at \(\mu=1\), where every \(P_k=1\), so (3) gives \(v_k\propto2k+1\) and \(F^4/F^2 = 9/5\).

## 6. The averages

### Direct sum

Setting \(\mathbf n = \mathbf n'\) in (6) with \(k=2\) gives \(\sum_aS_a^2 = 5/4\pi\). In \(\sum_{ab}a_k(abab)\) the sum over \(a\) acts on \(S_a^2(\mathbf n)\) and the sum over \(b\) on \(S_b^2(\mathbf n')\):
\[
\sum_{ab}a_k(abab) = \frac{25}{16\pi^2}\iint P_k(\mu)\,d\Omega\,d\Omega'.
\]
For a function of \(\mu\) alone, the inner integral with the polar axis along \(\mathbf n\) is \(2\pi\int d\mu\), and the outer one adds \(4\pi\), so \(\iint d\Omega\,d\Omega' = 8\pi^2\int d\mu\). With \(\int P_kP_0\,d\mu = 2\delta_{k0}\) the sum is \(25\,\delta_{k0}\), and
\[
U = F^0. \tag{19}
\]
A filled shell has a spherical density, which has no multipole above \(k=0\).

### Exchange sum

In \(a_k(abba)\) the integrand of (5) is \(S_aS_b(\mathbf n)\,S_bS_a(\mathbf n')\). The sum over \(a\) gives \(\sum_aS_a(\mathbf n)S_a(\mathbf n') = (5/4\pi)P_2(\mu)\), and the sum over \(b\) gives the same factor:
\[
\sum_{ab}a_k(abba) = \frac{25}{16\pi^2}\,8\pi^2\int_{-1}^1P_2^2P_k\,d\mu = \frac{25}{2}\int_{-1}^1P_2^2P_k\,d\mu. \tag{20}
\]
With \(P_2 = \tfrac12(3\mu^2-1)\) and \(P_4 = \tfrac18(35\mu^4-30\mu^2+3)\), the square is \(P_2^2 = \tfrac94\mu^4-\tfrac32\mu^2+\tfrac14\). Matching \(\mu^4\) needs \(\tfrac94\cdot\tfrac8{35} = \tfrac{18}{35}\) of \(P_4\), and \(\tfrac{18}{35}P_4 = \tfrac94\mu^4-\tfrac{27}{14}\mu^2+\tfrac{27}{140}\). The remainder is \(\tfrac37\mu^2+\tfrac2{35}\). Matching \(\mu^2\) needs \(\tfrac27P_2 = \tfrac37\mu^2-\tfrac17\), which leaves \(\tfrac2{35}+\tfrac5{35} = \tfrac15\). So
\[
P_2^2 = \tfrac15P_0+\tfrac27P_2+\tfrac{18}{35}P_4,
\]
and with the norms \(2\), \(2/5\), \(2/9\) the sums (20) are
\[
\tfrac{25}2\cdot\tfrac15\cdot2 = 5,\qquad \tfrac{25}2\cdot\tfrac27\cdot\tfrac25 = \tfrac{10}7,\qquad \tfrac{25}2\cdot\tfrac{18}{35}\cdot\tfrac29 = \tfrac{10}7.
\]
Therefore \(\sum_{ab}J_{ab} = 5F^0+\tfrac{10}7(F^2+F^4)\), diagonal included, and
\[
U-J = \frac{25F^0-5F^0-\tfrac{10}7(F^2+F^4)}{20} = F^0-\frac{F^2+F^4}{14},
\]
\[
J = \frac{F^2+F^4}{14}. \tag{21}
\]
The table of Section 5 gives an independent check. By (16), (17) and the mean \(\beta = 5/2\), the \(F^2\) coefficient of \(\sum J_{ab}\) is \((5\cdot4+20\cdot\tfrac52)/49 = 70/49 = 10/7\), and the \(F^4\) coefficient is \((5\cdot36+20\cdot22.5)/441 = 630/441 = 10/7\). A code that stores the reduced integrals \(F_2 = F^2/49\) and \(F_4 = F^4/441\) has \(J = \tfrac72F_2+\tfrac{63}2F_4\), and in Racah parameters \(J = \tfrac72B+\tfrac75C\).

### What depends on the basis

For new orbitals \(\phi'_i = \sum_aV_{ai}\phi_a\) with \(V\) unitary, \(U'_{ijkl} = \sum V^*_{ai}V^*_{bj}V_{ck}V_{dl}U_{abcd}\). In \(\sum_{ij}U'_{ijij}\), the sums \(\sum_iV_{ci}V^*_{ai} = \delta_{ca}\) and \(\sum_jV_{dj}V^*_{bj} = \delta_{db}\) restore \(\sum U_{abab}\). In \(\sum_{ij}U'_{ijji}\) they give \(\delta_{da}\delta_{cb}\) and restore \(\sum U_{abba}\). Both definitions in (2) are thus invariant under all of U(5), although the tensor is not.

A mean restricted to \(a\ne b\) subtracts the diagonal sum \(\sum_aU_{aa}\), in which one index appears four times and which is not such a contraction. In any real basis, \(F^2+F^4 = 14J\) turns (16) into \(U_{aa} = U+\tfrac87J\), and
\[
\overline{J_{ab}} = \frac{5U+20J-5U-\tfrac{40}7J}{20} = \tfrac57J,\qquad \overline{U_{ab}} = \frac{25U-5U-\tfrac{40}7J}{20} = U-\tfrac27J. \tag{22}
\]
In the complex basis, \(Y_{2,\pm2}\) equals \((S_{x^2-y^2}\pm iS_{xy})/\sqrt2\) and \(Y_{2,\pm1}\) equals \((S_{xz}\pm iS_{yz})/\sqrt2\) up to a phase. The density is \(\tfrac12(S_a^2+S_b^2)\), and the self-repulsion is \(\tfrac14(2U_{aa}+2U_{ab}) = U_{aa}-J_{ab}\) by (18), with \(\beta = 0\) for \(m=\pm2\) and \(\beta=3\) for \(m=\pm1\). The diagonal sum has \(F^2\) coefficient \((20-2\cdot0-2\cdot3)/49 = 14/49\) and \(F^4\) coefficient \((180-2\cdot35-2\cdot20)/441 = 70/441\). Subtracting from the full sum and dividing by 20,
\[
\overline{J_{mm'}} = \frac{70-14}{49\cdot20}F^2+\frac{630-70}{441\cdot20}F^4 = \frac2{35}F^2+\frac4{63}F^4. \tag{23}
\]
The off-diagonal mean is \(\tfrac57J\) in one basis and (23) in another. The difference \(\overline{U_{ab}}-\overline{J_{ab}}\) is \(U-J\) in both, since the diagonal cancels in it. An exchange parameter taken from another calculation has to be converted according to the average that defined it.

## 7. Energy, double counting and input

### Mean-field energy

Let \(n^\sigma_{ca} = \langle c^\dagger_{a\sigma}c_{c\sigma}\rangle\), \(n = n^\uparrow+n^\downarrow\), \(N_\sigma = \mathrm{Tr}\,n^\sigma\), \(N = N_\uparrow+N_\downarrow\), with collinear spins. For a single determinant, \(\langle c^\dagger_{a\sigma}c^\dagger_{b\sigma'}c_{d\sigma'}c_{c\sigma}\rangle = n^\sigma_{ca}n^{\sigma'}_{db}-\delta_{\sigma\sigma'}n^\sigma_{da}n^\sigma_{cb}\). In the basis where the determinant has occupations 0 and 1 this holds because the created pair must equal the removed pair, in the same order with sign \(+\) or exchanged with sign \(-\), and both sides transform alike under a change of basis. The energy is
\[
E[n] = \tfrac12\sum_{abcd}U_{abcd}\,n_{ca}n_{db}-\tfrac12\sum_\sigma\sum_{abcd}U_{abcd}\,n^\sigma_{da}n^\sigma_{cb}. \tag{24}
\]
The Liechtenstein form of DFT+U uses (24) for fractional \(n^\sigma\) as well. It is a full contraction of an invariant tensor, so \(E[DnD^T] = E[n]\) for a rotation. For one electron, \(n_{ca} = \alpha_c\alpha_a^*\), both terms contain the product \(\alpha_a^*\alpha_b^*\alpha_c\alpha_d\) and cancel, which removes the orientation-dependent energy described at the start.

### The fully localized double counting as an average

For occupations 0 and 1 in some orthonormal basis, (24) is the sum of \(U_{ab}\) over opposite-spin pairs and of \(U_{ab}-J_{ab}\) over unordered same-spin pairs. Average it with equal weights over all determinants with given integers \(N_\uparrow,N_\downarrow\). Orbital \(a\) is occupied by spin up and \(b\) by spin down in a fraction \(N_\uparrow N_\downarrow/25\) of them. Two different orbitals are both occupied by spin \(\sigma\) in a fraction \(N_\sigma(N_\sigma-1)/20\). With (2),
\[
\overline E = UN_\uparrow N_\downarrow+\tfrac12(U-J)\sum_\sigma N_\sigma(N_\sigma-1) = \tfrac12UN(N-1)-\tfrac12J\sum_\sigma N_\sigma(N_\sigma-1)\equiv E_{\rm dc}, \tag{25}
\]
where \(N(N-1) = 2N_\uparrow N_\downarrow+\sum_\sigma N_\sigma(N_\sigma-1)\) was used. The right side is the fully localized double counting. For \(N_\uparrow = 5\), \(N_\downarrow = 0\) there is one determinant, so \(E = E_{\rm dc} = 10(U-J)\), and, with \(U\) given by (19), the correction \(E-E_{\rm dc}\) vanishes only with the \(J\) of (21). Equation (25) fixes the parameters of this double counting; whether the density functional already contains an energy of this form is a separate modelling assumption.

The full tensor is now in closed form, with \(U = F^0\) and \(J = (F^2+F^4)/14\), and the fully localized double counting has been identified as an average over determinants. What remains is the relation to the Dudarev form, the route from \(U\) and \(J\) back to the tensor, the Mn\(^{2+}\) example, and the cases where the assumptions fail.
